# Appendix: Sink spacing and the capture rate of precipitates

## The result and the assumption

Solute of concentration $c(r,t)$ diffuses with constant $D$ outside a fixed sphere of radius $R$. The capture rate $J$ counts atoms per unit time, positive into the sphere. For a perfectly absorbing surface, $c(R,t)=0$, a uniform initial concentration $c_0$ and $c\to c_0$ as $r\to\infty$, the solution is

$$c=c_0\left[1-\frac{R}{r}\,\mathrm{erfc}\!\left(\frac{r-R}{2\sqrt{Dt}}\right)\right].$$

Its slope at the surface gives

$$J=4\pi R^2D\left.\frac{\partial c}{\partial r}\right|_{R}=4\pi DRc_0\left[1+\frac{R}{\sqrt{\pi Dt}}\right].$$

If the surface reacts at a finite rate, $D\,\partial c/\partial r=\kappa c$ at $r=R$, where $\kappa$ is a velocity. The steady profile is then $c_0(1-a/r)$, with

$$a=\frac{R}{1+D/(\kappa R)},\qquad J=4\pi Dac_0 .$$

For $N$ equal, perfectly absorbing sinks per unit volume, the dilute limit inserts the mean concentration $\bar c$ for $c_0$ in the steady rate:

$$\frac{d\bar c}{dt}=-k_0\bar c,\qquad k_0=4\pi DRN .$$

The assumption enters at this replacement. The value $c_0$ belongs to a region infinitely far from the sink, whereas $\bar c$ includes the depleted surroundings of every sink.

## First correction for finite spacing

Give each sink a spherical cell of radius $b$, with $\tfrac{4}{3}\pi b^3N=1$, and let no solute cross the cell boundary: $\partial c/\partial r=0$ at $r=b$. This cell model describes equal sinks with equal shares of the volume.

A decaying mode that vanishes at $r=R$ is

$$c\propto e^{-kt}\,\frac{\sin[q(r-R)]}{r},\qquad k=Dq^2 .$$

With $x=qb$ and $\rho=R/b$, the outer condition becomes

$$\tan[x(1-\rho)]=x .$$

The smallest positive root has $x(1-\rho)=\arctan x$, so that

$$\rho=1-\frac{\arctan x}{x}=\frac{x^2}{3}-\frac{x^4}{5}+O(x^6).$$

Inversion gives $x^2=3\rho\left[1+\tfrac{9}{5}\rho+O(\rho^2)\right]$. Since $3DR/b^3=4\pi DRN$, the slowest mode decays at the rate

$$k=4\pi DRN\left[1+\frac{9}{5}\frac{R}{b}+O\!\left(\frac{R^2}{b^2}\right)\right].$$

All other roots have $x(1-\rho)>\pi$, so their modes decay faster than $\pi^2D/b^2$.

## Origin of the factor 9/5

The same correction follows from the concentration profile, and this route includes a finite $\kappa$. To leading order the mode obeys $D\nabla^2c=-kA$ with $k=3Da/b^3$, where $A$ is the amplitude. The profile with zero slope at $b$ is

$$c=A\left[1-\frac{a}{r}-\frac{ar^2}{2b^3}\right].$$

At the sink surface the last term alters the coefficient $a$ by a relative amount of order $(R/b)^3$, which is dropped. To first order in $a/b$, the mean over the cell is

$$\bar c=A\left[1-\frac{3a}{2b}-\frac{3a}{10b}\right]=A\left[1-\frac{9a}{5b}\right].$$

The first deduction is the depletion around the sink. The second comes from the curvature that supplies the decay throughout the cell. The sink captures $4\pi DaA$, and the cell holds $\bar c/N$ atoms. Their ratio is

$$k=4\pi DaN\left[1+\frac{9a}{5b}+\dots\right].$$

For $\kappa\to\infty$, $a=R$ and the earlier result returns. A finite $\kappa$ makes $a<R$ and reduces the relative correction.

## Size for iron gettering in silicon

Consider a model of dissolved iron captured by perfectly absorbing precipitates in silicon. The assumed parameters are $R$ = 50 nm, $N$ = 10¹⁰ cm$^{-3}$ and $D$ = 10⁻⁷ cm$^2$ s$^{-1}$. The cell radius is $b$ = 2.88 µm, so $R/b$ = 0.0174.

The dilute limit gives $k_0$ = 0.0628 s$^{-1}$, or a time constant $1/k_0$ = 15.9 s. The first correction raises the rate by 3.13 %. The root of the cell condition gives a rise of 3.21 % and a time constant of 15.4 s. The other modes decay faster than 11.9 s$^{-1}$.

The relative correction does not contain $D$ and grows as $RN^{1/3}$. The table keeps $R$ and varies the assumed density.

| $N$ (cm$^{-3}$) | $R/b$ | First correction (%) | Rise from the root (%) |
|---|---|---|---|
| 10⁹ | 0.00806 | 1.45 | 1.47 |
| 10¹⁰ | 0.0174 | 3.13 | 3.21 |
| 10¹¹ | 0.0374 | 6.73 | 7.12 |
| 10¹² | 0.0806 | 14.5 | 16.4 |

In every row the first correction supplies more than four fifths of the rise obtained from the root. Within this model, the dilute formula therefore underestimates the gettering rate, and a thousandfold increase in sink density multiplies the first correction by ten.